# Image Potential of a Charge in Silicon beside SiO2 and HfO2: a program that tests the result

```python
# Result under test: a charge held at distance d inside silicon, beside a thick
# insulator, has image coefficient beta = (es - ei)/(es + ei) and image energy
# U = beta * e^2 / (4 es d) in Gaussian form.
# es, ei: relative permittivities of silicon and insulator; d: distance in nm.
# COULOMB is e^2/(4 pi eps0) in eV nm. Silicon fills z > 0.
# The independent road is a finite-volume solution of Poisson's equation for
# each in-plane wave number k, followed by a numerical sum over k.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import j0

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HBAR2_M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m0 in eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / sc.e
# Rough typical material values
ES = 11.7
STATIC = {"SiO2": 3.9, "HfO2": 22.0}
OPTICAL = {"SiO2": 2.1, "HfO2": 4.5}
PHONON = {"SiO2": 0.06, "HfO2": 0.02}               # eV
BARRIER = {"SiO2": 3.0, "HfO2": 1.5}                # eV
OXIDE_MASS = {"SiO2": 0.5, "HfO2": 0.2}             # in m0
M_NORMAL, M_PLANE, VALLEYS = 0.92, 0.19, 2
D0, T_INTER, T_OXIDE = 1.0, 0.8, 3.0                # nm
H = 0.005                                            # grid spacing, nm


def beta(ei):
    return (ES - ei) / (ES + ei)


def image_energy(ei, d):
    return beta(ei) * COULOMB / (4 * ES * d)


def mode_potential(k, d, layers, grounded=False):
    """Solve (eps phi')' - eps k^2 phi = -4 pi delta(z-d).
    Layers (eps, thickness) run outward from silicon. An ungrounded end
    carries the decaying-wave condition, so the last layer is endless."""
    left = np.concatenate([np.full(round(t / H), e) for e, t in reversed(layers)])
    eps = np.concatenate([left, np.full(round((d + 1) / H), ES)])
    interface = len(left)
    source = interface + round(d / H)
    diagonal = np.zeros(len(eps) + 1)
    share = eps / H + k**2 * H * eps / 2
    diagonal[:-1] += share
    diagonal[1:] += share
    diagonal[-1] += k * eps[-1]
    diagonal[0] += 1e9 if grounded else k * eps[0]
    band = np.zeros((2, len(diagonal)))
    band[0, 1:] = -eps / H
    band[1] = diagonal
    rhs = np.zeros(len(diagonal))
    rhs[source] = 4 * np.pi
    return solveh_banded(band, rhs), interface, source


def numerical_image(d, layers, grounded=False):
    """Induced potential at the unit charge, and force on it, without COULOMB."""
    nodes, weights = np.polynomial.legendre.leggauss(48)
    kmax = 12 / d
    potential = force = 0.0
    uniform = [(ES, t) for _, t in layers]
    for x, w in zip(nodes, weights):
        k = kmax * (x + 1) / 2
        phi, _, s = mode_potential(k, d, layers, grounded)
        bulk, _, _ = mode_potential(k, d, uniform)
        change = phi - bulk
        factor = w * kmax / 2 * k / (2 * np.pi)
        potential += factor * change[s]
        force -= factor * (change[s + 1] - change[s - 1]) / (2 * H)
    return potential, force


def reflection(k, layers, grounded=False):
    """Reflection of a layered insulator from matched exponentials."""
    r = -1.0 if grounded else 0.0
    permittivities = [ES] + [e for e, _ in layers]
    for i in range(len(layers), 0, -1):
        returned = r * np.exp(-2 * k * layers[i - 1][1])
        before, after = permittivities[i - 1], permittivities[i]
        b = (before - after) / (before + after)
        r = (b + returned) / (1 + b * returned)
    return r


def coefficient(d, layers, grounded=False):
    # The variable x is 2 k d
    return quad(lambda x: reflection(x / (2 * d), layers, grounded)
                * np.exp(-x), 0, 45, epsabs=1e-10, limit=200)[0]


# Single interface: potential, force, energy, transmitted field, bound charge
numeric_beta = {}
for name, ei in STATIC.items():
    layer = [(ei, 1.0)]
    b = beta(ei)
    for d in (0.5, 1.0, 2.0):
        potential, force = numerical_image(d, layer)
        assert abs(COULOMB * potential / 2 / image_energy(ei, d) - 1) < 2e-3
        assert abs(force / (b / (4 * ES * d**2)) - 1) < 3e-3
        if d == D0:
            numeric_beta[name] = 2 * ES * d * potential
            induced_at_d0 = potential

    def sigma(rho):
        return b * D0 / (2 * np.pi * ES * (rho**2 + D0**2)**1.5)

    summed = quad(lambda r: 2 * np.pi * r * sigma(r)
                  / np.hypot(r, D0), 0, np.inf)[0]
    assert abs(summed / induced_at_d0 - 1) < 2e-3
    total = quad(lambda r: 2 * np.pi * r * sigma(r), 0, np.inf)[0]
    assert abs(total / (b / ES) - 1) < 1e-6
    for k in (0.7, 1.3):
        phi, i, _ = mode_potential(k, D0, layer)
        depth = 0.3
        expected = 2 * np.pi / k * 2 / (ES + ei) * np.exp(-k * (D0 + depth))
        assert abs(phi[i - round(depth / H)] / expected - 1) < 1e-3
        slope_si = (-3 * phi[i] + 4 * phi[i + 1] - phi[i + 2]) / (2 * H)
        slope_ox = (3 * phi[i] - 4 * phi[i - 1] + phi[i - 2]) / (2 * H)
        charge_mode = (slope_ox - slope_si) / (4 * np.pi)
        transformed = quad(lambda r: 2 * np.pi * r * sigma(r) * j0(k * r),
                           0, 200, limit=500)[0]
        assert abs(charge_mode / transformed - 1) < 3e-3

# Layered cases, each checked against the finite-volume solution
inter = [(STATIC["SiO2"], T_INTER), (STATIC["HfO2"], T_OXIDE)]
inter_endless = [(STATIC["SiO2"], T_INTER), (STATIC["HfO2"], np.inf)]
cases = {
    "SiO2 3 nm + metal": ([(STATIC["SiO2"], T_OXIDE)], True),
    "HfO2 3 nm + metal": ([(STATIC["HfO2"], T_OXIDE)], True),
    "SiO2 0.8 nm + HfO2 3 nm + metal": (inter, True),
}
layer_results = {}
for name, (layers, grounded) in cases.items():
    c = coefficient(D0, layers, grounded)
    potential, _ = numerical_image(D0, layers, grounded)
    assert abs(2 * ES * D0 * potential - c) < 1e-3
    layer_results[name] = c
c_inter = coefficient(D0, inter_endless)
potential, force_inter = numerical_image(D0, inter)
assert abs(2 * ES * D0 * potential - c_inter) < 1e-3
layer_results["SiO2 0.8 nm + thick HfO2"] = c_inter

# The force must be minus the slope of HALF the induced potential
step = 0.02
for layers in ([(STATIC["HfO2"], 1.0)], inter):
    upper = numerical_image(D0 + step, layers)[0] / 2
    lower = numerical_image(D0 - step, layers)[0] / 2
    force = numerical_image(D0, layers)[1]
    assert abs(-(upper - lower) / (2 * step) / force - 1) < 5e-3

crossing = brentq(lambda d: coefficient(d, inter_endless), 0.1, 20)
near = round(crossing / 2 / H) * H
far = round(crossing * 2 / H) * H
assert numerical_image(near, inter)[0] > 0 > numerical_image(far, inter)[0]

# Screening by one two-dimensional parabolic subband at finite temperature
dos = VALLEYS * M_PLANE / (np.pi * HBAR2_M)         # per eV nm^2, with spin


def compressibility(density):
    return dos * (1 - np.exp(-density / (dos * KT)))


def sheet_density(mu):
    top = max(mu, 0) + 40 * KT
    return quad(lambda e: dos / (np.exp((e - mu) / KT) + 1), 0, top,
                epsabs=1e-12, epsrel=1e-11, limit=200)[0]


for mu in (-0.06, 0.05):
    slope = (sheet_density(mu + 1e-4) - sheet_density(mu - 1e-4)) / 2e-4
    assert abs(compressibility(sheet_density(mu)) / slope - 1) < 1e-4

print(f"Coulomb constant e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"Temperature = {TEMP:.0f} K; kT = {KT:.4f} eV")
print(f"Silicon static permittivity (rough) = {ES}")
for name, ei in STATIC.items():
    b = beta(ei)
    print(f"{name}: static permittivity (rough) = {ei}")
    print(f"  image coefficient beta: formula {b:+.4f}, Poisson {numeric_beta[name]:+.4f}")
    print(f"  interface charge / q = {b / ES:+.4f}; tau = {2 / (ES + ei):.4f}")
    a = image_energy(ei, 1.0)
    print(f"  A = U d = {a:+.5f} eV nm = {10 * a:+.4f} eV angstrom")
    for d in (0.5, 1.0, 2.0, 5.0):
        print(f"  U at {d:.1f} nm = {image_energy(ei, d):+.5f} eV")
    print(f"  |U(1 nm)|/kT = {abs(image_energy(ei, D0)) / KT:.3f}")
gap = image_energy(STATIC["SiO2"], D0) - image_energy(STATIC["HfO2"], D0)
print(f"U(SiO2) - U(HfO2) at 1 nm = {gap:.5f} eV")
for ei in (16.0, 25.0):
    print(f"HfO2 permittivity {ei:.0f} instead: beta = {beta(ei):+.3f}")
speed = np.sqrt(KT * sc.e / (M_NORMAL * sc.m_e))
print(f"Electron normal mass in the heavy valley pair = {M_NORMAL} m0; thermal speed = {speed:.2e} m/s")
print(f"Transit time over 1 nm = {D0 * 1e-9 / speed * 1e15:.1f} fs")
for name in STATIC:
    response = sc.hbar / (PHONON[name] * sc.e) * 1e15
    print(f"{name} optical permittivity (rough) {OPTICAL[name]}: beta = {beta(OPTICAL[name]):+.3f}")
    print(f"  phonon energy (rough) {PHONON[name]} eV; 1/omega = {response:.1f} fs")
print("Effective coefficient C and energy at 1 nm for layered insulators:")
for name, c in layer_results.items():
    print(f"  {name}: C = {c:+.3f}, U = {c * COULOMB / (4 * ES * D0):+.5f} eV")
print(f"Sign change with 0.8 nm SiO2 under thick HfO2: d = {crossing:.2f} nm")
print(f"Screening inputs, one subband only: in-plane mass {M_PLANE} m0, valleys {VALLEYS}")
for density_cm in (1e11, 1e13):
    q_screen = 2 * np.pi * COULOMB / ES * compressibility(density_cm * 1e-14)
    print(f"Screening length at {density_cm:.0e} cm^-2 = {1 / q_screen:.2f} nm")
confinement = HBAR2_M / (8 * M_NORMAL * D0**2)
print(f"Confinement scale hbar^2/(8 m d^2) at 1 nm for the heavy normal mass = {confinement:.4f} eV")
for name in STATIC:
    decay = np.sqrt(HBAR2_M / (2 * OXIDE_MASS[name] * BARRIER[name])) / 2
    print(f"{name} barrier {BARRIER[name]} eV, mass {OXIDE_MASS[name]} m0: density decay {decay:.3f} nm")
field = 0.5                                          # MV/cm in silicon
print(f"Silicon field {field} MV/cm: energy over 1 nm = {field * 0.1 * D0:.3f} eV")
for name, ei in STATIC.items():
    print(f"  resulting field in {name} = {field * ES / ei:.2f} MV/cm")
print("success")
```

Printed output:

```
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
Temperature = 300 K; kT = 0.0259 eV
Silicon static permittivity (rough) = 11.7
SiO2: static permittivity (rough) = 3.9
  image coefficient beta: formula +0.5000, Poisson +0.5000
  interface charge / q = +0.0427; tau = 0.1282
  A = U d = +0.01538 eV nm = +0.1538 eV angstrom
  U at 0.5 nm = +0.03077 eV
  U at 1.0 nm = +0.01538 eV
  U at 2.0 nm = +0.00769 eV
  U at 5.0 nm = +0.00308 eV
  |U(1 nm)|/kT = 0.595
HfO2: static permittivity (rough) = 22.0
  image coefficient beta: formula -0.3056, Poisson -0.3056
  interface charge / q = -0.0261; tau = 0.0593
  A = U d = -0.00940 eV nm = -0.0940 eV angstrom
  U at 0.5 nm = -0.01881 eV
  U at 1.0 nm = -0.00940 eV
  U at 2.0 nm = -0.00470 eV
  U at 5.0 nm = -0.00188 eV
  |U(1 nm)|/kT = 0.364
U(SiO2) - U(HfO2) at 1 nm = 0.02479 eV
HfO2 permittivity 16 instead: beta = -0.155
HfO2 permittivity 25 instead: beta = -0.362
Electron normal mass in the heavy valley pair = 0.92 m0; thermal speed = 7.03e+04 m/s
Transit time over 1 nm = 14.2 fs
SiO2 optical permittivity (rough) 2.1: beta = +0.696
  phonon energy (rough) 0.06 eV; 1/omega = 11.0 fs
HfO2 optical permittivity (rough) 4.5: beta = +0.444
  phonon energy (rough) 0.02 eV; 1/omega = 32.9 fs
Effective coefficient C and energy at 1 nm for layered insulators:
  SiO2 3 nm + metal: C = +0.228, U = +0.00701 eV
  HfO2 3 nm + metal: C = -0.500, U = -0.01537 eV
  SiO2 0.8 nm + HfO2 3 nm + metal: C = -0.023, U = -0.00069 eV
  SiO2 0.8 nm + thick HfO2: C = +0.112, U = +0.00345 eV
Sign change with 0.8 nm SiO2 under thick HfO2: d = 1.81 nm
Screening inputs, one subband only: in-plane mass 0.19 m0, valleys 2
Screening length at 1e+11 cm^-2 = 33.84 nm
Screening length at 1e+13 cm^-2 = 0.89 nm
Confinement scale hbar^2/(8 m d^2) at 1 nm for the heavy normal mass = 0.0104 eV
SiO2 barrier 3.0 eV, mass 0.5 m0: density decay 0.080 nm
HfO2 barrier 1.5 eV, mass 0.2 m0: density decay 0.178 nm
Silicon field 0.5 MV/cm: energy over 1 nm = 0.050 eV
  resulting field in SiO2 = 1.50 MV/cm
  resulting field in HfO2 = 0.27 MV/cm
success
```
